# Two capture numbers for identical islands at coverage 0.1: verification in Python

```python
"""
Capture number of identical circular islands at coverage theta = pi R^2 N.
Result under test, at theta = 0.1:
  self-consistent mean field: x K0(x)/K1(x) = 2 theta, sigma = pi x^2/theta, about 4.9
  circular cell, density averaged over the whole cell:
    sigma = 4 pi (1-theta)/(-ln theta - (1-theta)(3-theta)/2), about 11.3
Symbols: R island radius, N islands per total area, L cell radius, D diffusion
coefficient, F deposition flux, n adatom density, x = R/(screening length),
sigma = (diffusive current into an island)/(D * reference density).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu
from scipy.special import k0, k1, k0e, k1e


def g(x):
    return x * k0e(x) / k1e(x)


def mean_field(theta, sink_factor=1.0):
    """Return sigma and x when k^2 = sink_factor * sigma * N."""
    target = 2 * theta * sink_factor
    log_x = brentq(lambda y: g(np.exp(y)) - target, -150.0, 3.0, xtol=1e-13)
    x = np.exp(log_x)
    return np.pi * x**2 / (theta * sink_factor), x


def cell_sigma(theta):
    return 4 * np.pi * (1 - theta) / (-np.log(theta) - (1 - theta) * (3 - theta) / 2)


def tridiagonal(lower, diagonal, upper, rhs):
    bands = np.zeros((3, len(diagonal)))
    bands[0, 1:] = upper
    bands[1] = diagonal
    bands[2, :-1] = lower
    return solve_banded((1, 1), bands, rhs)


def mean_field_numerical(theta, points=6000):
    """Iterate sigma from the computed edge gradient; no Bessel functions."""
    sigma = 10.0
    for _ in range(60):
        x = np.sqrt(sigma * theta / np.pi)
        t = np.linspace(0, np.log(1 + 30 / x), points)   # t = ln(r/R)
        h = t[1] - t[0]
        absorb = (h * x * np.exp(t[1:-1]))**2
        rhs = -absorb
        rhs[-1] -= 1.0                                   # far density is 1
        ones = np.ones(points - 3)
        n = tridiagonal(ones, -2 - absorb, ones, rhs)
        new = 2 * np.pi * (4 * n[0] - n[1]) / (2 * h)
        if abs(new - sigma) < 1e-11:
            break
        sigma = new
    return new


def cell_numerical(theta, points=6001):
    """Zero-flux cell with R = D = F = 1; returns whole-cell and rim sigma."""
    t = np.linspace(0, -0.5 * np.log(theta), points)
    h = t[1] - t[0]
    lower = np.ones(points - 2)
    lower[-1] = 2.0
    n = tridiagonal(lower, -2 * np.ones(points - 1), np.ones(points - 2),
                    -h**2 * np.exp(2 * t[1:]))
    n = np.concatenate([[0.0], n])
    current = 2 * np.pi * (4 * n[1] - n[2]) / (2 * h)
    average = simpson(n * 2 * np.exp(2 * t), x=t) * theta
    return current / average, current / n[-1]


def grid_sigma(mask, islands):
    """Periodic square grid, D = F = spacing = 1, n = 0 on masked nodes."""
    size = mask.shape[0]
    one = diags([-1, -1, 2, -1, -1], [-(size - 1), -1, 0, 1, size - 1],
                shape=(size, size))
    eye = identity(size)
    matrix = (kron(one, eye) + kron(eye, one)).tocsr()
    free = np.flatnonzero(~mask.ravel())
    matrix = matrix[free][:, free].tocsc()
    factor = splu(matrix, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
                  options=dict(SymmetricMode=True))
    n = factor.solve(np.ones(len(free)))
    return len(free) / (islands * n.sum() / size**2)


def disc_mask(size, centres, radius):
    i, j = np.indices((size, size))
    mask = np.zeros((size, size), bool)
    for a, b in centres:
        di = (i - a + size // 2) % size - size // 2
        dj = (j - b + size // 2) % size - size // 2
        mask |= di**2 + dj**2 < radius**2
    return mask


def random_centres(size, count, min_distance, rng):
    chosen = []
    while len(chosen) < count:
        trial = rng.integers(0, size, 2)
        gaps = [(trial - c + size // 2) % size - size // 2 for c in chosen]
        if all(np.hypot(*gap) >= min_distance for gap in gaps):
            chosen.append(trial)
    return chosen


theta = 0.1
sigma_mf, x_mf = mean_field(theta)
sigma_cell = cell_sigma(theta)
sigma_rim = 4 * np.pi * (1 - theta) / (-np.log(theta) - (1 - theta))

# Both closures against direct radial solutions, at several coverages.
for cover in (0.02, 0.1, 0.3):
    assert abs(mean_field_numerical(cover) / mean_field(cover)[0] - 1) < 1e-4
    assert abs(cell_numerical(cover)[0] / cell_sigma(cover) - 1) < 1e-4
mf_numeric = mean_field_numerical(theta)
cell_numeric, rim_numeric = cell_numerical(theta)
assert abs(rim_numeric / sigma_rim - 1) < 1e-4
assert abs(sigma_mf - 4.9) < 0.05 and abs(sigma_cell - 11.3) < 0.05

# Slope identity that makes the mean-field root unique.
for x in (0.1, x_mf, 2.0):
    step = 1e-5 * x
    slope = (g(x + step) - g(x - step)) / (2 * step)
    tail = quad(lambda t: 2 * t * k1(t)**2, x, x + 40, limit=200)[0]
    assert abs(tail / (x * k1(x)**2) / slope - 1) < 1e-6

# Dilute limit: logarithmic law and slow approach of the two closures.
dilute = [1e-2, 1e-4, 1e-8, 1e-16, 1e-64]
ratios = [cell_sigma(c) / mean_field(c)[0] for c in dilute]
assert all(a > b > 1 for a, b in zip(ratios, ratios[1:])) and ratios[-1] < 1.05
s_small = mean_field(1e-6)[0]
law = np.log(1e6) + np.log(2) - 2 * np.euler_gamma + np.log(2 * np.pi / s_small)
assert abs(4 * np.pi / s_small - law) < 1e-4

# Square cell on a fine grid; 5 percent covers cell shape and pixelated edge.
fine = 320
sigma_square_cell = grid_sigma(
    disc_mask(fine, [(160, 160)], fine * np.sqrt(theta / np.pi)), 1)
assert abs(sigma_square_cell / sigma_cell - 1) < 0.05

# Same pixelated discs, ordered or random: does arrangement change sigma?
pitch, per_side = 40, 6
radius_px = pitch * np.sqrt(theta / np.pi)
sigma_lattice = grid_sigma(disc_mask(pitch, [(20, 20)], radius_px), 1)
rng = np.random.default_rng(7)
box = pitch * per_side
samples = []
for _ in range(6):
    centres = random_centres(box, per_side**2, 2 * radius_px + 1, rng)
    samples.append(grid_sigma(disc_mask(box, centres, radius_px), per_side**2))
sigma_random = len(samples) / np.sum(1 / np.array(samples))  # averages density
random_error = np.std(samples, ddof=1) / np.sqrt(len(samples))
assert sigma_random + 2 * random_error < 0.85 * sigma_lattice

# Square island against a disc of nearly equal area in the same cell.
square = np.zeros((160, 160), bool)
square[55:106, 55:106] = True
disc = disc_mask(160, [(80, 80)], np.sqrt(square.sum() / np.pi))
assert abs(disc.sum() / square.sum() - 1) < 0.01
shape_ratio = grid_sigma(square, 1) / grid_sigma(disc, 1)

# Worked example: rough values in the regime of Ag on Ag(100) near 300 K.
temperature, barrier, attempt = 300.0, 0.40, 1e13      # K, eV, 1/s
site, flux_ml, density = 0.29, 0.01, 0.004             # nm, ML/s, 1/nm^2
formation, step_energy, edge_barrier = 0.50, 0.10, 0.10  # eV
kT = constants.k * temperature / constants.e
diffusion = site**2 * attempt * np.exp(-barrier / kT)
flux = flux_ml / site**2
R = np.sqrt(theta / (np.pi * density))
L = 1 / np.sqrt(np.pi * density)
screening = R / x_mf
n_mf = flux * (1 - theta) / (diffusion * sigma_mf * density)
n_cell = flux * (1 - theta) / (diffusion * sigma_cell * density)

# Neglected effects for these numbers.
loss_share = 2 * n_mf / density          # bound: monomer sigma set to island sigma
sigma_nucleation = mean_field(theta, 1 + 2 * loss_share)[0]
theta_wide = theta * (1 + site / R)**2
sigma_wide, cell_wide = mean_field(theta_wide)[0], cell_sigma(theta_wide)
spread = 0.3
radii = R * np.array([1 - spread, 1 + spread]) / np.sqrt(1 + spread**2)
assert abs(np.pi * density * np.mean(radii**2) / theta - 1) < 1e-12


def spread_balance(k):
    y = k * radii
    return k**2 - density * np.mean(2 * np.pi * y * k1(y) / k0(y))


k_spread = brentq(spread_balance, 0.02 / R, 3 / R)
sigma_spread = k_spread**2 / density
edge_density = np.exp(-formation / kT + step_energy * site / (R * kT)) / site**2
quasi_static = (screening**2 / diffusion) / (theta / flux_ml)

# Mean stay on top of an island, checked by a ring-by-ring balance.
slip = site * np.exp(edge_barrier / kT)
stay = (R**2 / 8 + R * slip / 2) / diffusion
rings = 500
edges = np.linspace(0, R, rings + 1)
width = edges[1]
areas = np.pi * np.diff(edges**2)
links = 2 * np.pi * edges[1:-1] / width
diagonal = np.zeros(rings)
diagonal[:-1] += links
diagonal[1:] += links
diagonal[-1] += 2 * np.pi * R / (width / 2 + slip)
top = tridiagonal(-links, diagonal, -links, areas)
assert abs(np.sum(top * areas) / (np.pi * R**2) / diffusion / stay - 1) < 1e-4
arrivals = flux * np.pi * R**2
top_nucleation = arrivals * stay * arrivals * theta / flux_ml

print(f"island coverage theta = {theta:.2f}")
print(f"mean field: root x = R/screening length = {x_mf:.4f}")
print(f"mean field: K0(x) = {k0(x_mf):.4f}, K1(x) = {k1(x_mf):.4f}")
print(f"mean field: capture number = {sigma_mf:.3f}")
print(f"mean field: radial numerical solution = {mf_numeric:.3f}")
print(f"mean field, sinks on free area only = {mean_field(theta, 1/(1-theta))[0]:.3f}")
print(f"cell: -ln(theta) = {-np.log(theta):.4f}")
print(f"cell: (1-theta)(3-theta)/2 = {(1-theta)*(3-theta)/2:.4f}")
print(f"cell: denominator = {-np.log(theta)-(1-theta)*(3-theta)/2:.4f}")
print(f"cell: capture number, whole-cell average = {sigma_cell:.3f}")
print(f"cell: radial numerical solution = {cell_numeric:.3f}")
print(f"cell: capture number, free-area average = {(1-theta)*sigma_cell:.3f}")
print(f"cell: capture number, rim density = {sigma_rim:.3f}")
print(f"ratio cell/mean field = {sigma_cell/sigma_mf:.3f}")
for cover, ratio in zip(dilute, ratios):
    print(f"ratio cell/mean field at coverage {cover:.0e} = {ratio:.3f}")
print(f"square cell, fine grid: capture number = {sigma_square_cell:.2f}")
print(f"square lattice, coarse grid: capture number = {sigma_lattice:.2f}")
print(f"random islands, coarse grid: capture number = {sigma_random:.2f}")
print(f"random islands: standard error = {random_error:.2f}")
print(f"random islands: {len(samples)} samples of {per_side**2} islands")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"hop barrier = {barrier:.2f} eV, prefactor = {attempt:.0e} 1/s")
print(f"site spacing = {site:.2f} nm, flux = {flux_ml:.2f} ML/s")
print(f"flux per area = {flux:.4f} 1/(nm^2 s)")
print(f"island density = {density:.4f} 1/nm^2")
print(f"diffusion coefficient = {diffusion:.3e} nm^2/s")
print(f"island radius = {R:.3f} nm, cell radius = {L:.3f} nm")
print(f"screening length = {screening:.3f} nm")
print(f"adatom density, mean field = {n_mf:.3e} 1/nm^2")
print(f"adatom density, cell = {n_cell:.3e} 1/nm^2")
print(f"nucleation loss/island capture, upper estimate = {100*loss_share:.2f} %")
print(f"mean field with linearized nucleation sink = {sigma_nucleation:.3f}")
print(f"capture radius one site larger: mean field = {sigma_wide:.3f}")
print(f"capture radius one site larger: cell = {cell_wide:.3f}")
print(f"two radii, relative spread {spread:.1f}: mean field = {sigma_spread:.3f}")
print(f"square island/disc capture ratio in square cell, coarse grid = {shape_ratio:.3f}")
print(f"adatom formation energy = {formation:.2f} eV")
print(f"step energy per site = {step_energy:.2f} eV")
print(f"edge equilibrium density/mean-field density = {100*edge_density/n_mf:.3f} %")
print(f"relaxation time/deposition time = {quasi_static:.2e}")
print(f"extra step-edge barrier = {edge_barrier:.2f} eV")
print(f"mean stay on top of island = {stay:.2e} s")
print(f"arrivals on top of one island = {arrivals:.2f} 1/s")
print(f"second-layer nuclei per island, upper estimate = {top_nucleation:.2e}")
print("finished without a failed check")
```

Printed output:

```
island coverage theta = 0.10
mean field: root x = R/screening length = 0.3943
mean field: K0(x) = 1.1270, K1(x) = 2.2221
mean field: capture number = 4.885
mean field: radial numerical solution = 4.885
mean field, sinks on free area only = 5.102
cell: -ln(theta) = 2.3026
cell: (1-theta)(3-theta)/2 = 1.3050
cell: denominator = 0.9976
cell: capture number, whole-cell average = 11.337
cell: radial numerical solution = 11.337
cell: capture number, free-area average = 10.203
cell: capture number, rim density = 8.063
ratio cell/mean field = 2.321
ratio cell/mean field at coverage 1e-02 = 1.637
ratio cell/mean field at coverage 1e-04 = 1.349
ratio cell/mean field at coverage 1e-08 = 1.198
ratio cell/mean field at coverage 1e-16 = 1.114
ratio cell/mean field at coverage 1e-64 = 1.037
square cell, fine grid: capture number = 10.97
square lattice, coarse grid: capture number = 10.33
random islands, coarse grid: capture number = 5.72
random islands: standard error = 0.23
random islands: 6 samples of 36 islands
temperature = 300 K, kT = 0.02585 eV
hop barrier = 0.40 eV, prefactor = 1e+13 1/s
site spacing = 0.29 nm, flux = 0.01 ML/s
flux per area = 0.1189 1/(nm^2 s)
island density = 0.0040 1/nm^2
diffusion coefficient = 1.604e+05 nm^2/s
island radius = 2.821 nm, cell radius = 8.921 nm
screening length = 7.154 nm
adatom density, mean field = 3.415e-05 1/nm^2
adatom density, cell = 1.472e-05 1/nm^2
nucleation loss/island capture, upper estimate = 1.71 %
mean field with linearized nucleation sink = 4.953
capture radius one site larger: mean field = 5.301
capture radius one site larger: cell = 13.098
two radii, relative spread 0.3: mean field = 4.694
square island/disc capture ratio in square cell, coarse grid = 1.065
adatom formation energy = 0.50 eV
step energy per site = 0.10 eV
edge equilibrium density/mean-field density = 0.206 %
relaxation time/deposition time = 3.19e-05
extra step-edge barrier = 0.10 eV
mean stay on top of island = 1.28e-04 s
arrivals on top of one island = 2.97 1/s
second-layer nuclei per island, upper estimate = 1.13e-02
finished without a failed check
```
